**Arctangent conductivity of a Debye solid with boundary scattering**

The program examines $\kappa=\kappa_0(1-\arctan u/u)$ for three equal acoustic branches with classical mode heat capacities and scattering rate $A\omega^2+v/L$. Here $v$ is the sound speed, $\omega_D$ the cutoff, $L$ the effective boundary length, $\Lambda_D=v/(A\omega_D^2)$, $u=\sqrt{L/\Lambda_D}$ and $\kappa_0=k_B\omega_D/(2\pi^2vA)$. It asserts agreement of the closed form with a three-dimensional wavevector sum at $L=100$ nm and with frequency quadrature at four boundary lengths. Further assertions cover the free-path spectrum, the accumulated conductivity, the mean path, the short- and long-length limits, and the bounds on the Bose correction. For the model parameters used, the output gives 36.16 W/(m K) at $L=100$ nm, against a classical bulk value of 69.94 W/(m K). Linear extrapolation of $1/\kappa$ in $1/L$ from 1 and 10 µm gives 66.70 W/(m K), 4.6% below that bulk value.

## Check in Python

```python
"""
Result under test: for an isotropic three-branch Debye solid with classical
mode heat capacity k_B and scattering rate A*omega**2 + v/L,
    kappa = kappa0 * (1 - arctan(u)/u),   u = sqrt(L/path_D),
    kappa0 = k_B*omega_D/(2*pi**2*v*A),   path_D = v/(A*omega_D**2).
v: sound speed, omega_D: Debye cutoff, A: intrinsic scattering coefficient,
L: effective boundary length, path_D: intrinsic free path at the cutoff.
Also tested: free-path spectrum, accumulation, mean path, limits, Bose bounds.
The definitions are evaluated by a wavevector sum and by quadrature.
"""
import numpy as np
from scipy.constants import k as k_B, hbar
from scipy.integrate import quad
from scipy.optimize import brentq

v = 6000.0
omega_D = 6.0e13
A = 1.0e-16
T = 300.0
L_main = 100e-9
nm = 1e-9


def integrate(f, a, b):
    return quad(f, a, b, epsabs=0.0, epsrel=1e-10, limit=300)[0]


def close(a, b, rel):
    return abs(a - b) <= rel * abs(b)


# ---------- definitions: spectral kinetic formula ----------
def free_path(omega, L):
    return v / (A * omega**2 + v / L)


def bose_factor(omega, temp=T):
    x = hbar * omega / (k_B * temp)
    return 1.0 if x < 1e-6 else x**2 * np.exp(x) / np.expm1(x)**2


def spectral_kappa(omega, L, bose=False):
    heat = k_B * 3 * omega**2 / (2 * np.pi**2 * v**3)
    if bose:
        heat *= bose_factor(omega)
    return heat * v * free_path(omega, L) / 3


def kappa_quad(L, bose=False, low=0.0):
    return integrate(lambda s: omega_D * spectral_kappa(s * omega_D, L, bose),
                     low, 1.0)


def mean_path_quad(L):
    top = integrate(lambda s: omega_D * spectral_kappa(s * omega_D, L)
                    * free_path(s * omega_D, L), 0.0, 1.0)
    return top / kappa_quad(L)


# ---------- derived closed formulas ----------
path_D = v / (A * omega_D**2)
kappa0 = k_B * omega_D / (2 * np.pi**2 * v * A)
C = k_B * omega_D**3 / (2 * np.pi**2 * v**3)
x_D = hbar * omega_D / (k_B * T)


def ratio_u(L):
    return np.sqrt(L / path_D)


def kappa_formula(L):
    u = ratio_u(L)
    return kappa0 * (1 - np.arctan(u) / u)


def accumulation(path, L):
    u, w = ratio_u(L), np.sqrt(L / path - 1)
    return kappa0 * (1 - w / u - (np.arctan(u) - np.arctan(w)) / u)


def path_spectrum(path, L):
    return kappa0 * np.sqrt(L / path - 1) / (2 * ratio_u(L) * path)


def mean_path_formula(L):
    u = ratio_u(L)
    return (kappa0 / kappa_formula(L) * L / (2 * u)
            * (np.arctan(u) - u / (1 + u**2)))


def bose_deficit_bound(L):
    u = ratio_u(L)
    return kappa0 * x_D**2 / 12 * (1/3 - 1/u**2 + np.arctan(u) / u**3)


# ---------- test: three-dimensional sum over wavevectors ----------
n_grid = 100
axis = (np.arange(n_grid) + 0.5) / n_grid * omega_D / v
kx, ky, kz = np.meshgrid(axis, axis, axis, indexing="ij")
k_all = np.sqrt(kx**2 + ky**2 + kz**2)
inside = k_all < omega_D / v
k_mode = k_all[inside]
vx2 = (v * kx[inside] / k_mode)**2
# eight octants, three branches, density of wavevectors 1/(2 pi)^3
weight = 8 * 3 * (axis[1] - axis[0])**3 / (2 * np.pi)**3
omega_mode = v * k_mode
path_mode = free_path(omega_mode, L_main)
kappa_mode = weight * k_B * vx2 * path_mode / v
kappa_sum = kappa_mode.sum()
assert close(weight * k_B * k_mode.size, C, 2e-3)
assert close(kappa_sum, kappa_formula(L_main), 2e-3)
cut = 40 * nm
assert close(kappa_mode[path_mode < cut].sum(),
             accumulation(cut, L_main), 5e-3)

# intrinsic scattering alone: finite total, and share with paths below L
intrinsic_path = v / (A * omega_mode**2)
intrinsic_mode = weight * k_B * vx2 * intrinsic_path / v
u_main = ratio_u(L_main)
sharp = 1 - 1 / u_main
assert close(intrinsic_mode.sum(), kappa0, 1e-2)
assert close(intrinsic_mode[intrinsic_path < L_main].sum(),
             kappa0 * sharp, 5e-3)

# ---------- test: closed forms against frequency quadrature ----------
lengths = [10e-9, 100e-9, 1e-6, 10e-6]
for L in lengths:
    assert close(kappa_formula(L), kappa_quad(L), 1e-8)
    assert close(mean_path_formula(L), mean_path_quad(L), 1e-8)
    omega_cut = 0.6 * omega_D
    path_cut = free_path(omega_cut, L)
    shortest = free_path(omega_D, L)
    direct = kappa_quad(L, low=0.6)
    assert close(accumulation(path_cut, L), direct, 1e-7)
    from_spectrum = integrate(
        lambda p: nm * path_spectrum(p * nm, L), shortest / nm, path_cut / nm)
    assert close(from_spectrum, direct, 1e-7)

# suppression of the intrinsic free-path spectrum
for L in lengths:
    filtered = integrate(
        lambda p: 0.5 * p**-1.5 / (1 + p * path_D / L), 1.0, np.inf)
    assert close(kappa0 * filtered, kappa_quad(L), 1e-6)

# intrinsic first moment grows without limit as the lower cutoff falls
def intrinsic_moment(low):
    return integrate(lambda s: omega_D * k_B * 3 * (s * omega_D)**2
                     / (2 * np.pi**2 * v**3) * v / 3
                     * (v / (A * (s * omega_D)**2))**2, low, 1.0)


assert close(intrinsic_moment(1e-3) / intrinsic_moment(1e-2), 10.0, 0.02)
L_huge = 1e-3
assert close(mean_path_quad(L_huge),
             np.pi / 4 * np.sqrt(L_huge * path_D), 5e-3)

# ---------- test: limits in L ----------
L_tiny = path_D * 1e-3
assert close(kappa_quad(L_tiny), C * v * L_tiny / 3, 1e-3)
u_thick = ratio_u(10e-6)
thick = 1 - np.pi / (2 * u_thick) + 1 / u_thick**2
assert abs(kappa_quad(10e-6) / kappa0 - thick) < 1 / u_thick**4
slope = np.log10((kappa0 - kappa_quad(100e-6)) / (kappa0 - kappa_quad(10e-6)))
assert abs(slope + 0.5) < 0.02

# straight line in 1/kappa against 1/L through two lengths
La, Lb = 1e-6, 10e-6
ra, rb = 1 / kappa_quad(La), 1 / kappa_quad(Lb)
intercept = rb - (ra - rb) / (1/La - 1/Lb) / Lb
kappa_line = 1 / intercept
assert kappa_line < 0.98 * kappa0

# ---------- test: Bose heat capacity and bounds ----------
def bose_energy(omega, temp):
    return hbar * omega / np.expm1(hbar * omega / (k_B * temp))


dT = 0.01
heat_fd = (bose_energy(omega_D, T + dT) - bose_energy(omega_D, T - dT)) / (2*dT)
assert close(heat_fd / k_B, bose_factor(omega_D), 1e-6)
for x in np.linspace(0.05, 12, 200):
    factor = bose_factor(x * k_B * T / hbar)
    assert 1 - x**2 / 12 < factor < 1
for L in lengths:
    deficit = kappa_quad(L) - kappa_quad(L, bose=True)
    assert 0 < deficit < bose_deficit_bound(L)

# ---------- worked example ----------
kappa_main = kappa_formula(L_main)
shortest = free_path(omega_D, L_main)
median = brentq(lambda p: accumulation(p * nm, L_main) / kappa_main - 0.5,
                shortest / nm * (1 + 1e-10), L_main / nm * (1 - 1e-10))
omega_median = brentq(lambda s: free_path(s * omega_D, L_main) / nm - median,
                      1e-6, 1.0)
assert close(kappa_quad(L_main, low=omega_median), 0.5 * kappa_main, 1e-6)

print(f"sound speed v = {v:.0f} m/s")
print(f"Debye cutoff omega_D = {omega_D:.3e} rad/s")
print(f"intrinsic coefficient A = {A:.3e} s")
print(f"temperature T = {T:.0f} K")
print(f"intrinsic rate at cutoff = {A*omega_D**2:.4e} 1/s")
print(f"intrinsic path at cutoff = {path_D/nm:.3f} nm")
print(f"classical heat capacity C = {C:.4e} J/(m^3 K)")
print(f"bulk classical kappa0 = {kappa0:.3f} W/(m K)")
print(f"x_D = hbar omega_D/(k_B T) = {x_D:.4f} (dimensionless)")
print(f"Bose heat-capacity factor at cutoff = {bose_factor(omega_D):.4f}")
print("Main case:")
print(f"L = {L_main/nm:.0f} nm")
print(f"boundary rate B = {v/L_main:.3e} 1/s")
print(f"crossover omega_B = {omega_D/u_main:.4e} rad/s")
print(f"u = {u_main:.4f} (dimensionless)")
print(f"arctan(u) = {np.arctan(u_main):.4f} rad")
print(f"kappa/kappa0 = {kappa_main/kappa0:.4f}")
print(f"kappa from formula = {kappa_main:.3f} W/(m K)")
print(f"kappa from wavevector sum = {kappa_sum:.3f} W/(m K)")
print(f"sharp-removal fraction 1-1/u = {sharp:.4f}")
print(f"shortest total free path = {shortest/nm:.3f} nm")
print(f"median free path by conductivity = {median:.3f} nm")
print(f"mean free path by conductivity = {mean_path_formula(L_main)/nm:.3f} nm")
print(f"share of kappa from paths below 40 nm = "
      f"{accumulation(cut, L_main)/kappa_main:.4f}")
print("Table: L (nm), u, kappa/kappa0, kappa classical, kappa Bose,")
print("       lower Bose bound (all kappa in W/(m K)), mean path (nm)")
for L in lengths:
    kc = kappa_formula(L)
    print(f"{L/nm:8.0f} {ratio_u(L):8.4f} {kc/kappa0:8.4f} {kc:8.3f} "
          f"{kappa_quad(L, True):8.3f} {kc-bose_deficit_bound(L):8.3f} "
          f"{mean_path_formula(L)/nm:9.3f}")
print(f"log slope of deficit, L = 10 to 100 micrometres = {slope:.4f}")
print(f"linear extrapolation from 1 and 10 micrometres = "
      f"{kappa_line:.3f} W/(m K)")
print(f"extrapolated/bulk conductivity = {kappa_line/kappa0:.4f}")
print("all assertions hold")
```

Running it gives:

```
sound speed v = 6000 m/s
Debye cutoff omega_D = 6.000e+13 rad/s
intrinsic coefficient A = 1.000e-16 s
temperature T = 300 K
intrinsic rate at cutoff = 3.6000e+11 1/s
intrinsic path at cutoff = 16.667 nm
classical heat capacity C = 6.9944e+05 J/(m^3 K)
bulk classical kappa0 = 69.944 W/(m K)
x_D = hbar omega_D/(k_B T) = 1.5276 (dimensionless)
Bose heat-capacity factor at cutoff = 0.8263
Main case:
L = 100 nm
boundary rate B = 6.000e+10 1/s
crossover omega_B = 2.4495e+13 rad/s
u = 2.4495 (dimensionless)
arctan(u) = 1.1832 rad
kappa/kappa0 = 0.5170
kappa from formula = 36.159 W/(m K)
kappa from wavevector sum = 36.159 W/(m K)
sharp-removal fraction 1-1/u = 0.5918
shortest total free path = 14.286 nm
median free path by conductivity = 26.571 nm
mean free path by conductivity = 32.902 nm
share of kappa from paths below 40 nm = 0.7326
Table: L (nm), u, kappa/kappa0, kappa classical, kappa Bose,
       lower Bose bound (all kappa in W/(m K)), mean path (nm)
      10   0.7746   0.1492   10.433    9.367    9.280     7.570
     100   2.4495   0.5170   36.159   33.032   32.796    32.902
    1000   7.7460   0.8138   56.920   52.860   52.570   104.340
   10000  24.4949   0.9375   65.576   61.360   61.063   324.242
log slope of deficit, L = 10 to 100 micrometres = -0.4922
linear extrapolation from 1 and 10 micrometres = 66.703 W/(m K)
extrapolated/bulk conductivity = 0.9537
all assertions hold
```
